# A neutral core in a thin SOI film

The first calculation below is wrong. It puts the Lim–Fossum coupling equations on a film that still holds a neutral region, and I keep it to locate the fault.

## Model and conventions

The film is uniformly doped p-type silicon with $N_A$ = 10¹⁷ cm⁻³ and thickness $t_{si}$ = 80 nm. The front oxide is 10 nm thick and the buried oxide 400 nm. I assume relative permittivities of 12 for the film and 4 for both oxides, and an intrinsic density $n_i$ of 10¹⁰ cm⁻³. The temperature is 300 K.

- $x$ runs from the front interface (1) to the back interface (2), and $q>0$.
- The potential $\phi$ is zero where the film is neutral. The surface potentials are $\psi_{s1}=\phi(0)$ and $\psi_{s2}=\phi(t_{si})$.
- Source, drain and body contact are grounded, so the film is in equilibrium.
- Fixed oxide charge is contained in the flat-band voltages. There are no interface traps, and the back gate is an equipotential.
- $C_{ox1}$, $C_{ox2}$ and $C_{si}=\varepsilon_{si}/t_{si}$ are capacitances per area.
- Depletion regions have sharp edges and contain no mobile carriers.

I write $u_i=V_{Gi}-V_{FBi}$ and want $\psi_{s1}$ at $u_1$ = 0.3 V and $u_2$ = 5 V.

## Wrong attempt

With $\phi_F=(kT/q)\ln(N_A/n_i)$, the depletion width at $\psi_{s1}=2\phi_F$ is

$$x_{max}=\sqrt{\frac{4\varepsilon_{si}\phi_F}{qN_A}},$$

which gives 105 nm. **The film is thinner than this, so I take it as fully depleted.**

Then $\phi''=qN_A/\varepsilon_{si}$ holds from interface to interface. Integrating twice and inserting the two surface potentials gives the field at the front surface, counted positive into the film:

$$E_1=\frac{\psi_{s1}-\psi_{s2}}{t_{si}}+\frac{qN_At_{si}}{2\varepsilon_{si}}.$$

Gauss's law at the front interface, with signed sheet charge $Q_{s1}$, reads $C_{ox1}(u_1-\psi_{s1})=\varepsilon_{si}E_1-Q_{s1}$. Hence

$$V_{G1}=V_{FB1}+\left(1+\frac{C_{si}}{C_{ox1}}\right)\psi_{s1}-\frac{C_{si}}{C_{ox1}}\psi_{s2}+\frac{qN_At_{si}/2-Q_{s1}}{C_{ox1}},$$

and reflection of the film gives the same relation with 1 and 2 exchanged.

I set $Q_{s1}=Q_{s2}=0$ and define $r_i=C_{si}/C_{oxi}$ and $a_i=u_i-qN_At_{si}/(2C_{oxi})$. The two linear equations then give

$$\psi_{s1}=\frac{(1+r_2)a_1+r_1a_2}{1+r_1+r_2},\qquad \psi_{s2}=\frac{(1+r_1)a_2+r_2a_1}{1+r_1+r_2}.$$

Here $r_1$ = 0.375 and $r_2$ = 15.0. My wrong answer is $\psi_{s1}$ = 0.0651 V, with $\psi_{s2}$ = −0.0789 V. It also claims a back-gate influence

$$\frac{\partial\psi_{s1}}{\partial V_{G2}}=\frac{r_1}{1+r_1+r_2},$$

or 22.9 mV for each added volt on the back gate.

## The symptom

I look at the potential inside the film. The parabola has its minimum where the field vanishes:

$$x_m=\frac{\varepsilon_{si}E_1}{qN_A},\qquad \phi_{min}=\psi_{s1}-\frac{qN_Ax_m^2}{2\varepsilon_{si}}.$$

The minimum lies inside the film, at $x_m$ = 51.9 nm, and its value is −0.138 V. Boltzmann statistics give $p=N_A\exp(-q\phi/kT)$, so the hole density there would be 210 times $N_A$. A region with more holes than acceptors is not depleted. The solution contradicts the premise from which it was derived.

## The faulty line

The fault is the sentence in bold. The width $x_{max}$ belongs to $\psi_{s1}=2\phi_F$. That $t_{si}<x_{max}$ says nothing about full depletion at a smaller surface potential.

The error enters through the charge. Adding the two Gauss relations of the attempt gives $C_{ox1}(u_1-\psi_{s1})+C_{ox2}(u_2-\psi_{s2})=qN_At_{si}$, so every acceptor in the film is counted as uncompensated. In a neutral core, holes compensate the acceptors.

## Mended derivation

I now let a neutral core separate two depletion regions of widths $x_{d1}$ and $x_{d2}$. In the core $\phi=0$ and the field is zero. Integrating Poisson's equation from the core to either interface gives

$$\psi_{si}=\frac{qN_Ax_{di}^2}{2\varepsilon_{si}},\qquad \varepsilon_{si}E_i=qN_Ax_{di}=\sqrt{2\varepsilon_{si}qN_A\psi_{si}},$$

with $E_i$ counted positive into the film. Gauss's law at each interface, without sheet charge, becomes

$$u_i=\psi_{si}+\gamma_i\sqrt{\psi_{si}},\qquad \gamma_i=\frac{\sqrt{2\varepsilon_{si}qN_A}}{C_{oxi}}.$$

Each equation contains one surface potential and one gate voltage. For $u_i\ge0$ the non-negative root for $\sqrt{\psi_{si}}$ gives

$$\psi_{si}=\left(\sqrt{\frac{\gamma_i^2}{4}+u_i}-\frac{\gamma_i}{2}\right)^2.$$

The results are $\psi_{s1}$ = 0.120 V and $\psi_{s2}$ = 0.0563 V. Both lie between 0 and $2\phi_F$ = 0.833 V, so with $2\phi_F$ as the criterion for inversion I may leave out the sheet charges.

This time I check the premise. The widths are $x_{d1}$ = 39.8 nm and $x_{d2}$ = 27.3 nm. Their sum is below $t_{si}$, and a core of 12.8 nm remains. It also survives one more volt on the back gate, so that volt leaves $\psi_{s1}$ unchanged.

### Where the coupling equations take over

The core vanishes when $x_{d1}+x_{d2}=t_{si}$. Inserting the two parabolic surface potentials into the coupled expression then gives

$$C_{si}(\psi_{s1}-\psi_{s2})+\frac{qN_At_{si}}{2}=qN_Ax_{d1},$$

which is the front charge of the decoupled solution. The two descriptions therefore join continuously in surface potential. At fixed $u_2$ the front-gate voltage of this point is

$$u_1^*=\frac{qN_A(t_{si}-x_{d2})^2}{2\varepsilon_{si}}+\frac{qN_A(t_{si}-x_{d2})}{C_{ox1}},$$

here 0.448 V, above the applied 0.3 V.

Raising $u_1$ in the coupled equations raises both surface potentials. The difference between two such solutions is linear in $x$, so the potential rises throughout the film. Above $u_1^*$ its minimum is thus positive, and below $u_1^*$ the coupled solution dips below zero. For this $u_2$ the coupling equations with $Q_{s1}=Q_{s2}=0$ apply from $u_1^*$ up to the point where a surface reaches $2\phi_F$.

## Size of the error

| Quantity | Wrong attempt | Mended |
|---|---:|---:|
| $\psi_{s1}$ (V) | 0.0651 | 0.120 |
| $\psi_{s2}$ (V) | −0.0789 | 0.0563 |
| Total depleted width (nm) | 80 | 67.2 |
| Shift of $\psi_{s1}$ for one more volt on the back gate (mV) | 22.9 | 0 |

The attempt misses the front surface potential by −54.7 mV, or −45.7 % of the mended value. The electron density at the front surface varies as $\exp(q\psi_{s1}/kT)$, so the attempt makes it too small by a factor of 8.28.

My check for this model, with both gates at or above flat band, is to compute $x_{d1}$ and $x_{d2}$ from the decoupled equations first. If their sum is below $t_{si}$, the interfaces are decoupled at that bias.